**Ehrenfest force in the adiabatic basis: two terms, one energy balance**

The program examines the identity \(-\langle\psi|\nabla H|\psi\rangle=F_{\rm pop}+F_{\rm coh}\), with \(F_{\rm pop}=-\sum_i|c_i|^2\nabla E_i\) and \(F_{\rm coh}=\sum_{i\ne j}c_i^*c_j(E_i-E_j)d_{ij}\). Here \(E_i\) are the adiabatic energies, \(c_i\) the amplitudes of \(\psi\) in the adiabatic states, and \(d_{ij}=\langle i|\nabla j\rangle\) the nonadiabatic couplings. For a complex three-state Hamiltonian it asserts this identity and the energy-flow relation \(\sum_iE_i\,d|c_i|^2/dt=-v\cdot F_{\rm coh}\), using finite-difference eigenvectors and short-time propagation. For a two-state conical intersection it asserts that gap times coupling stays finite on approach along a fixed direction, and that trajectories in the adiabatic and fixed bases agree. The full force conserves energy to about \(3\times10^{-12}\) hartree in the printed run. Omitting the coherence term leaves a final error of −0.108 eV, and omitting the population term leaves −1.11 eV. Projecting the coherence force on the velocity also conserves energy but moves the end point by 0.0094 bohr, so energy conservation does not fix the force vector if the force may depend on the velocity. For a force that depends only on position and \(\psi\), conservation for every initial velocity does fix it.

## Verification by program

```python
"""Ehrenfest force in the adiabatic basis and conservation of energy.

Result under test, for H(R)|i> = E_i|i>, c_i = <i|psi>, d_ij = <i|grad j>:
  -<psi|grad H|psi> = F_pop + F_coh
  F_pop = -sum_i |c_i|^2 grad E_i
  F_coh = sum_{i != j} conj(c_i) c_j (E_i - E_j) d_ij
  sum_i E_i d|c_i|^2/dt = -v.F_coh
so kinetic plus electronic energy is conserved only if both terms do
their work. R: nuclear position, v: nuclear velocity. Atomic units.
Model: H = k(x^2+y^2)/2 + [[kappa x, lam y], [lam y, -kappa x]].
State 1 is the lower and state 2 the upper adiabatic state.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
TIME_FS = physical_constants["atomic unit of time"][0] * 1e15

mass, k, kappa, lam = 20000.0, 0.02, 0.02, 0.01


def finite_difference_states(hamiltonian, R, step):
    """Energies, vectors, energy gradients and couplings from eigh alone."""
    E0, V0 = np.linalg.eigh(hamiltonian(R))
    gradients, couplings = [], []
    for axis in range(len(R)):
        shift = np.zeros(len(R))
        shift[axis] = step
        energies, vectors = [], []
        for sign in (1, -1):
            E, V = np.linalg.eigh(hamiltonian(R + sign * shift))
            overlap = np.sum(V0.conj() * V, axis=0)
            energies.append(E)
            vectors.append(V * (overlap.conj() / abs(overlap)))
        gradients.append((energies[0] - energies[1]) / (2 * step))
        couplings.append(V0.conj().T @ (vectors[0] - vectors[1])
                         / (2 * step))
    return E0, V0, np.array(gradients), np.array(couplings)


def split_force(hamiltonian, R, psi, step=1e-4):
    """Population and coherence forces from finite-difference states."""
    E, V, gradients, d = finite_difference_states(hamiltonian, R, step)
    c = V.conj().T @ psi
    density = np.outer(c.conj(), c)
    gaps = E[:, None] - E[None, :]
    coherence = np.sum(density * gaps * d, axis=(1, 2))
    assert np.max(abs(coherence.imag)) < 1e-6
    return -gradients @ abs(c)**2, coherence.real


# ---- General identities for a complex three-state Hamiltonian ----
def three_state(R):
    x, y = R
    a = 0.3 * np.sin(x) + 0.2j * y
    b = 0.15 * x * y + 0.1j * np.cos(x)
    g = 0.25 * np.exp(-y * y) + 0.2j * x
    return np.array([[0.2 * x * x, a, b],
                     [np.conj(a), 1.0 + 0.3 * y, g],
                     [np.conj(b), np.conj(g), 2.2 - 0.4 * x]])


R3 = np.array([0.4, -0.3])
v3 = np.array([0.7, 0.5])
psi3 = np.array([0.5 + 0.2j, -0.3 + 0.6j, 0.4 - 0.1j])
psi3 = psi3 / np.linalg.norm(psi3)
pop3, coh3 = split_force(three_state, R3, psi3)
direct3 = []
for axis in range(2):
    shift = np.eye(2)[axis] * 1e-4
    dH = (three_state(R3 + shift) - three_state(R3 - shift)) / 2e-4
    direct3.append(-np.vdot(psi3, dH @ psi3).real)
force_error = np.max(abs(pop3 + coh3 - np.array(direct3)))
assert force_error < 1e-6
assert np.linalg.norm(coh3) > 1e-2

dt = 1e-4
populations = []
for sign in (1, -1):
    moved_psi = expm(-1j * sign * dt * three_state(R3)) @ psi3
    V = np.linalg.eigh(three_state(R3 + sign * dt * v3))[1]
    populations.append(abs(V.conj().T @ moved_psi)**2)
population_rate = (populations[0] - populations[1]) / (2 * dt)
transfer_power = np.linalg.eigvalsh(three_state(R3)) @ population_rate
flow_error = abs(transfer_power + v3 @ coh3)
assert flow_error < 1e-6


# ---- Two-state model: fixed-basis and adiabatic descriptions ----
def model(R):
    x, y = R
    return (0.5 * k * (x * x + y * y) * np.eye(2)
            + np.array([[kappa * x, lam * y], [lam * y, -kappa * x]]))


def adiabatic(R):
    """Closed forms: energies (2), gradients (state, axis), d_12."""
    x, y = R
    W = np.hypot(kappa * x, lam * y)
    common = 0.5 * k * (x * x + y * y)
    slope = np.array([kappa**2 * x, lam**2 * y]) / W
    d12 = kappa * lam * np.array([-y, x]) / (2 * W * W)
    return (np.array([common - W, common + W]),
            np.array([k * R - slope, k * R + slope]), d12)


def model_vectors(R):
    half = 0.5 * np.arctan2(lam * R[1], kappa * R[0])
    return np.array([[-np.sin(half), np.cos(half)],
                     [np.cos(half), np.sin(half)]])


def adiabatic_forces(R, c):
    E, gradients, d12 = adiabatic(R)
    population = -(abs(c)**2) @ gradients
    coherence = -2 * (np.conj(c[0]) * c[1]).real * (E[1] - E[0]) * d12
    return population, coherence


def fixed_basis_force(R, psi):
    dHx = k * R[0] * np.eye(2) + kappa * np.diag([1.0, -1.0])
    dHy = k * R[1] * np.eye(2) + lam * np.array([[0.0, 1.0], [1.0, 0.0]])
    return -np.array([np.vdot(psi, dHx @ psi).real,
                      np.vdot(psi, dHy @ psi).real])


# Single-point example with real amplitudes
Rp = np.array([0.2, 0.3])
vp = np.array([0.002, 0.0])
cp = np.array([0.6, 0.8])
Ep, Gp, dp12 = adiabatic(Rp)
Vp = model_vectors(Rp)
assert np.allclose(model(Rp) @ Vp, Vp * Ep, atol=1e-14)
Fpop, Fcoh = adiabatic_forces(Rp, cp)
Fdirect = fixed_basis_force(Rp, Vp @ cp)
num_pop, num_coh = split_force(model, Rp, Vp @ cp)
assert np.allclose(Fpop, num_pop, atol=1e-8)
assert np.allclose(Fcoh, num_coh, atol=1e-8)
assert np.allclose(Fpop + Fcoh, Fdirect, atol=1e-14)
upper_rate = 2 * (np.conj(cp[0]) * cp[1]).real * (vp @ dp12)
moved = []
for sign in (1, -1):
    later = expm(-1j * sign * 1e-2 * model(Rp)) @ (Vp @ cp)
    V = np.linalg.eigh(model(Rp + sign * 1e-2 * vp))[1]
    moved.append(abs(np.vdot(V[:, 1], later))**2)
assert abs((moved[0] - moved[1]) / 2e-2 - upper_rate) < 1e-8

# Coupling and gap times coupling on approach to the intersection
approach = []
for scale in (1.0, 0.1, 0.01):
    E, _, _, d = finite_difference_states(model, scale * Rp, 1e-4 * scale)
    size = np.linalg.norm(d[:, 0, 1])
    approach.append((scale * np.linalg.norm(Rp), size, size * (E[1] - E[0])))
approach = np.array(approach)
assert np.allclose(approach[:, 0] * approach[:, 1],
                   approach[0, 0] * approach[0, 1], rtol=1e-5)
assert np.allclose(approach[:, 2], approach[0, 2], rtol=1e-5)
other = np.array([np.linalg.norm(Rp), 0.0])
E, _, _, d = finite_difference_states(model, other, 1e-5)
other_product = np.linalg.norm(d[:, 0, 1]) * (E[1] - E[0])
assert abs(other_product - approach[0, 2]) > 1e-3

# ---- Trajectories ----
R0 = np.array([-1.5, 0.3])
v0 = np.array([0.002, 0.0])
duration = 1200.0
times = np.linspace(0.0, duration, 4001)
options = dict(method="DOP853", t_eval=times, rtol=1e-11, atol=1e-13,
               max_step=5.0)


def run_adiabatic(pop_weight, coh_weight, project=False):
    """Return position, velocity, amplitudes, energy and the two works."""
    def rhs(t, s):
        R, v, c = s[:2].real, s[2:4].real, s[4:6]
        E, _, d12 = adiabatic(R)
        population, coherence = adiabatic_forces(R, c)
        used = coherence
        if project:
            used = v * (v @ coherence) / (v @ v)
        force = pop_weight * population + coh_weight * used
        mix = v @ d12
        return np.array([v[0], v[1], force[0] / mass, force[1] / mass,
                         -1j * E[0] * c[0] - mix * c[1],
                         -1j * E[1] * c[1] + mix * c[0],
                         v @ population, v @ coherence], dtype=complex)
    start = np.array([*R0, *v0, 0, 1, 0, 0], dtype=complex)
    sol = solve_ivp(rhs, (0.0, duration), start, **options)
    assert sol.success
    R, v, c = sol.y[:2].real, sol.y[2:4].real, sol.y[4:6]
    E = np.array([adiabatic(point)[0] for point in R.T]).T
    energy = 0.5 * mass * np.sum(v**2, axis=0) + np.sum(abs(c)**2 * E, axis=0)
    return R, v, c, energy, sol.y[6:8].real


def fixed_rhs(t, s):
    R, psi = s[:2].real, s[4:6]
    return np.concatenate([s[2:4], fixed_basis_force(R, psi) / mass,
                           -1j * (model(R) @ psi)])


fixed_start = np.concatenate([R0, v0, model_vectors(R0)[:, 1]]).astype(complex)
fixed = solve_ivp(fixed_rhs, (0.0, duration), fixed_start, **options)
assert fixed.success
fixed_R, fixed_psi = fixed.y[:2].real, fixed.y[4:6]
eigen = [np.linalg.eigh(model(point)) for point in fixed_R.T]
fixed_E = np.array([pair[0] for pair in eigen])
fixed_p2 = np.array([abs(np.vdot(pair[1][:, 1], psi))**2
                     for pair, psi in zip(eigen, fixed_psi.T)])

full = run_adiabatic(1, 1)
pop_only = run_adiabatic(1, 0)
coh_only = run_adiabatic(0, 1)
projected = run_adiabatic(1, 1, project=True)

path_error = np.max(abs(full[0] - fixed_R))
p2_error = np.max(abs(abs(full[2][1])**2 - fixed_p2))
assert path_error < 1e-7 and p2_error < 1e-7


def drift(run):
    return run[3] - run[3][0]


assert np.max(abs(drift(full))) < 1e-8
assert np.max(abs(drift(projected))) < 1e-8
assert np.max(abs(drift(pop_only))) > 1e-3
assert np.max(abs(drift(coh_only))) > 1e-3
assert np.max(abs(drift(pop_only) + pop_only[4][1])) < 1e-8
assert np.max(abs(drift(coh_only) + coh_only[4][0])) < 1e-8
path_change = np.linalg.norm(projected[0][:, -1] - full[0][:, -1])
assert path_change > 1e-3

# Electronic energy change from population transfer, fixed-basis run
gap = fixed_E[:, 1] - fixed_E[:, 0]
transfer_energy = np.sum(0.5 * (gap[1:] + gap[:-1]) * np.diff(fixed_p2))
assert abs(transfer_energy + full[4][1, -1]) < 1e-6
kinetic = 0.5 * mass * np.sum(full[1]**2, axis=0)
assert abs(kinetic[-1] - kinetic[0] - np.sum(full[4][:, -1])) < 1e-8
electronic = full[3] - kinetic
closest = np.argmin(gap)


def pair(values, digits=6):
    return "(" + ", ".join(f"{value:.{digits}f}" for value in values) + ")"


print(f"three-state test: force error = {force_error:.1e} (model units)")
print(f"three-state test: energy-flow error = {flow_error:.1e} (model units)")
print(f"mass = {mass:.0f} m_e; k = {k} Eh/a0^2")
print(f"kappa = {kappa} Eh/a0; lambda = {lam} Eh/a0")
print("POINT: position =", pair(Rp, 1), "a0")
print("point: velocity =", pair(vp, 3), "a0 per a.u. time")
print("point: amplitudes c1, c2 =", pair(cp, 1))
print("point: E1, E2 =", pair(Ep), "Eh")
print(f"point: gap = {Ep[1]-Ep[0]:.6f} Eh")
print("point: grad E1 =", pair(Gp[0]), "Eh/a0")
print("point: grad E2 =", pair(Gp[1]), "Eh/a0")
print("point: d12 =", pair(dp12, 4), "1/a0")
print("point: F_pop =", pair(Fpop), "Eh/a0")
print("point: F_coh =", pair(Fcoh), "Eh/a0")
print("point: F_pop+F_coh =", pair(Fpop + Fcoh), "Eh/a0")
print("point: -<grad H>, fixed basis =", pair(Fdirect), "Eh/a0")
print(f"point: dp2/dt = {upper_rate:.6f} per a.u. time")
print(f"point: gap*dp2/dt = {(Ep[1]-Ep[0])*upper_rate:.4e} Eh/a.u. time")
print(f"point: v.F_coh = {vp @ Fcoh:.4e} Eh/a.u. time")
print(f"point: v.F_pop = {vp @ Fpop:.4e} Eh/a.u. time")
for distance, size, product in approach:
    print(f"distance {distance:.5f} a0: |d12| = {size:.4f} 1/a0,"
          f" gap*|d12| = {product:.6f} Eh/a0")
print(f"on x axis, {other[0]:.5f} a0: gap*|d12| = {other_product:.6f} Eh/a0")
print("RUN: start position =", pair(R0, 1), "a0; upper state, p2 = 1")
print("run: start velocity =", pair(v0, 3), "a0 per a.u. time")
print(f"run: duration = {duration:.0f} a.u. = {duration*TIME_FS:.2f} fs")
print(f"full: smallest gap = {gap[closest]:.6f} Eh"
      f" at t = {times[closest]:.1f} a.u.")
print("full: final position =", pair(full[0][:, -1]), "a0")
print(f"full: final p2 = {abs(full[2][1, -1])**2:.6f}")
print(f"full: kinetic energy start, end = {pair(kinetic[[0, -1]])} Eh")
print(f"full: electronic energy start, end = {pair(electronic[[0, -1]])} Eh")
print(f"full: total energy at start = {full[3][0]:.6f} Eh")
print(f"full: work of F_pop = {full[4][0, -1]:.6f} Eh")
print(f"full: work of F_coh = {full[4][1, -1]:.6f} Eh")
print(f"full: integral of gap dp2 = {transfer_energy:.6f} Eh")
print(f"full vs fixed basis: max coordinate difference = {path_error:.1e} a0")
print(f"full vs fixed basis: max p2 difference = {p2_error:.1e}")
for label, run in (("full", full), ("population only", pop_only),
                   ("coherence only", coh_only), ("projected", projected)):
    change = drift(run)
    print(f"{label}: max |energy error| = {np.max(abs(change)):.3e} Eh")
    if label in ("population only", "coherence only"):
        print(f"{label}: final energy error = {change[-1]:.6f} Eh"
              f" = {change[-1]*HARTREE_EV:.4f} eV")
print(f"population only: work F_coh would do = {pop_only[4][1, -1]:.6f} Eh")
print(f"coherence only: work F_pop would do = {coh_only[4][0, -1]:.6f} Eh")
print("projected: final position =", pair(projected[0][:, -1]), "a0")
print(f"projected: final distance from full run = {path_change:.6f} a0")
print("checks complete")
```

It prints:

```
three-state test: force error = 3.0e-10 (model units)
three-state test: energy-flow error = 5.7e-10 (model units)
mass = 20000 m_e; k = 0.02 Eh/a0^2
kappa = 0.02 Eh/a0; lambda = 0.01 Eh/a0
POINT: position = (0.2, 0.3) a0
point: velocity = (0.002, 0.000) a0 per a.u. time
point: amplitudes c1, c2 = (0.6, 0.8)
point: E1, E2 = (-0.003700, 0.006300) Eh
point: gap = 0.010000 Eh
point: grad E1 = (-0.012000, 0.000000) Eh/a0
point: grad E2 = (0.020000, 0.012000) Eh/a0
point: d12 = (-1.2000, 0.8000) 1/a0
point: F_pop = (-0.008480, -0.007680) Eh/a0
point: F_coh = (0.011520, -0.007680) Eh/a0
point: F_pop+F_coh = (0.003040, -0.015360) Eh/a0
point: -<grad H>, fixed basis = (0.003040, -0.015360) Eh/a0
point: dp2/dt = -0.002304 per a.u. time
point: gap*dp2/dt = -2.3040e-05 Eh/a.u. time
point: v.F_coh = 2.3040e-05 Eh/a.u. time
point: v.F_pop = -1.6960e-05 Eh/a.u. time
distance 0.36056 a0: |d12| = 1.4422 1/a0, gap*|d12| = 0.014422 Eh/a0
distance 0.03606 a0: |d12| = 14.4222 1/a0, gap*|d12| = 0.014422 Eh/a0
distance 0.00361 a0: |d12| = 144.2221 1/a0, gap*|d12| = 0.014422 Eh/a0
on x axis, 0.36056 a0: gap*|d12| = 0.010000 Eh/a0
RUN: start position = (-1.5, 0.3) a0; upper state, p2 = 1
run: start velocity = (0.002, 0.000) a0 per a.u. time
run: duration = 1200 a.u. = 29.03 fs
full: smallest gap = 0.004773 Eh at t = 580.5 a.u.
full: final position = (1.862147, 0.072926) a0
full: final p2 = 0.255079
full: kinetic energy start, end = (0.040000, 0.077067) Eh
full: electronic energy start, end = (0.053550, 0.016482) Eh
full: total energy at start = 0.093550 Eh
full: work of F_pop = 0.033055 Eh
full: work of F_coh = 0.004012 Eh
full: integral of gap dp2 = -0.004012 Eh
full vs fixed basis: max coordinate difference = 1.2e-13 a0
full vs fixed basis: max p2 difference = 5.7e-11
full: max |energy error| = 3.063e-12 Eh
population only: max |energy error| = 4.718e-03 Eh
population only: final energy error = -0.003969 Eh = -0.1080 eV
coherence only: max |energy error| = 4.936e-02 Eh
coherence only: final energy error = -0.040747 Eh = -1.1088 eV
projected: max |energy error| = 3.063e-12 Eh
population only: work F_coh would do = 0.003969 Eh
coherence only: work F_pop would do = 0.040747 Eh
projected: final position = (1.861961, 0.063535) a0
projected: final distance from full run = 0.009393 a0
checks complete
```
